# How wide surface-potential fluctuations lower the conductance peak of interface traps

**Q:** You want to read an interface-trap density from a conductance peak on a non-uniform surface. Which conductance? I see no reason why a trap conductance should have a maximum in frequency.

**A:** It has none. The quantity that peaks is \(G_p/\omega\), where \(G_p\) is the parallel conductance per area left after the oxide capacitance has been removed from the measured admittance, and \(\omega\) is the angular frequency. It measures the energy lost per cycle. I hold the gate bias fixed and scan the frequency.

Take an n-type semiconductor in depletion, with traps that exchange electrons with the conduction band only. Let \(\psi_s\) be the surface potential relative to the bulk, negative here, and let \(v=q\psi_s/kT\). The surface electron density is \(n_s=N_De^{v}\), with \(N_D\) the doping. A trap level of occupation \(f\) obeys

\[
\frac{df}{dt}=c\,n_s(1-f)-e\,f ,
\]

where \(c\) is the capture coefficient and \(e\) the emission rate. The trap moves rigidly with the band edge at the interface, so \(e\) doesn't change with \(\psi_s\).

**Q:** Then linearize it, and show me what fixes \(e\).

**A:** Detailed balance does. At rest \(cn_0(1-f_0)=ef_0\), so

\[
cn_0+e=cn_0\left(1+\frac{1-f_0}{f_0}\right)=\frac{cn_0}{f_0}.
\]

A small signal \(\tilde v\,e^{j\omega t}\) changes the density by \(n_0\tilde v\) and the occupation by \(\tilde f\). To first order

\[
j\omega\tilde f=cn_0(1-f_0)\tilde v-\frac{cn_0}{f_0}\tilde f .
\]

Multiply by \(f_0\tau\), with \(\tau=1/(cn_0)\), and collect \(\tilde f\):

\[
\tilde f=\frac{f_0(1-f_0)}{1+j\omega\tau f_0}\,\tilde v .
\]

A rise in surface potential draws electrons into the traps, as a rise in voltage charges a capacitor. For \(N_t\) traps per area the current is therefore \(j\omega qN_t\tilde f\). Since \(\tilde v=q\tilde\psi_s/kT\), the admittance is

\[
Y=j\omega\,\frac{q^2N_t}{kT}\,\frac{f_0(1-f_0)}{1+j\omega\tau f_0}.
\]

**Q:** That is one level. Real interfaces have traps throughout the gap.

**A:** Replace \(N_t\) by \(D_{it}\,dE\) and take \(D_{it}\) and \(c\) constant over the energies that respond. The occupation is \(f_0=1/[1+e^{(E-E_F)/kT}]\), with any level degeneracy absorbed in \(E\). Hence \(f_0(1-f_0)\,dE/kT=-df_0\). The gap is many \(kT\) wide, so \(f_0\) runs from 1 to 0 as \(E\) rises, and the minus sign reverses the limits:

\[
Y=j\omega C_{it}\int_0^1\frac{df}{1+j\omega\tau f}
=\frac{C_{it}}{\tau}\ln(1+j\omega\tau),\qquad C_{it}=q^2D_{it}.
\]

The real part of the logarithm is \(\ln|1+j\omega\tau|=\tfrac12\ln(1+\omega^2\tau^2)\). With \(x=\ln\omega\tau\),

\[
\frac{G_p}{\omega}=C_{it}K(x),\qquad K(x)=\frac{\ln(1+e^{2x})}{2e^{x}} .
\]

\(G_p\) itself, proportional to \(\ln(1+\omega^2\tau^2)\), rises steadily. To find the peak of \(K\), write \(y=\omega\tau\) and differentiate with respect to \(x=\ln y\):

\[
K'=\frac{y}{1+y^2}-K .
\]

This vanishes at \(y=1.980\), where \(K=0.4024\). That is the peak of a uniform surface.

**Q:** You threw away everything second order in the signal. Does the logarithm survive if the rate equation is solved in time?

**A:** Yes, for a small drive. I solved the full periodic rate equation with an amplitude of \(10^{-3}\) thermal voltages, for trap energies from 30 \(kT\) below to 35 \(kT\) above the Fermi level, and summed the currents. For \(x\) between \(-20\) and 20, the result differed from \(K\) by at most \(4.2\times10^{-8}\).

**Q:** Now let the surface be non-uniform. What exactly are you averaging?

**A:** Divide the surface into patches wider than the depletion layer, each with its own \(v\). Let \(v\) be Gaussian with mean \(\bar v\) and standard deviation \(s\). Thus \(s\) is the standard deviation of the surface potential divided by \(kT/q\). I assume that all patches have the same ac surface potential, so their trap admittances add. This is an approximation, to which I'll return.

A patch with a higher potential has more electrons and responds faster:

\[
\tau=\bar\tau e^{-(v-\bar v)},\qquad
\ln\omega\tau=x_0-(v-\bar v),\qquad x_0=\ln\omega\bar\tau .
\]

Here \(\bar\tau\) belongs to the mean potential; it isn't the mean of \(\tau\). With \(g_s(z)=e^{-z^2/2s^2}/(s\sqrt{2\pi})\), the averaged response is

\[
h(x_0)=\frac{1}{C_{it}}\left\langle\frac{G_p}{\omega}\right\rangle
=\int_{-\infty}^{\infty}K(x)\,g_s(x-x_0)\,dx ,
\]

after changing the variable from \(v-\bar v\) to \(x=x_0-(v-\bar v)\) and using the evenness of \(g_s\).

**Q:** For a wide Gaussian you will pull \(g_s\) out of the integral. I accept that only if \(K\) has a finite area and a finite width.

**A:** Both follow from the energy integral, before it is turned into a logarithm. Its real part gives

\[
K(x)=\int_0^1\frac{e^{x}f}{1+(e^{x}f)^2}\,df .
\]

Put \(f=e^{-t}\). Then \(df=-e^{-t}dt\), the limits become 0 and infinity after the sign is used, and \(e^z/(1+e^{2z})=\tfrac12\operatorname{sech}z\):

\[
K(x)=\int_0^\infty e^{-t}\,\tfrac12\operatorname{sech}(x-t)\,dt .
\]

The area of sech is

\[
\int_{-\infty}^{\infty}\operatorname{sech}z\,dz=\left[2\arctan e^z\right]_{-\infty}^{\infty}=\pi .
\]

So \(e^{-t}\) and \(\operatorname{sech}(z)/\pi\) are probability densities, and \(K\) is \(\pi/2\) times the density of \(X=T+Z\), the sum of two independent variables with those densities. The area of \(K\) is \(\pi/2\).

**Q:** And the width?

**A:** For \(T\), the moments \(\langle T^n\rangle=n!\) give mean 1 and variance \(2-1=1\). \(Z\) is symmetric with mean 0. For \(z>0\), \(\operatorname{sech}z=2\sum_k(-1)^ke^{-(2k+1)z}\), and each exponential contributes \(2/(2k+1)^3\) to the integral of \(z^2\) over positive \(z\). Counting both signs of \(z\),

\[
\langle Z^2\rangle=\frac{8}{\pi}\sum_{k=0}^{\infty}\frac{(-1)^k}{(2k+1)^3}.
\]

To sum this, start from the square wave \(\sum_k(-1)^k\cos[(2k+1)\theta]/(2k+1)=\pi/4\) for \(|\theta|<\pi/2\). Two integrations from zero give

\[
\sum_{k=0}^{\infty}(-1)^k\frac{1-\cos[(2k+1)\theta]}{(2k+1)^3}=\frac{\pi\theta^2}{8}.
\]

At \(\theta=\pi/2\) the cosines vanish and the sum is \(\pi^3/32\). Hence \(\langle Z^2\rangle=\pi^2/4\), and \(X\) has mean 1 and variance

\[
V=1+\frac{\pi^2}{4}=3.467 .
\]

**Q:** Now give me the height, with an error I can check.

**A:** In terms of \(X\), \(h(x_0)=(\pi/2)\langle g_s(X-x_0)\rangle\). A Gaussian never exceeds its central value, so for every \(x_0\)

\[
h(x_0)\le\frac{\pi}{2}\,\frac{1}{s\sqrt{2\pi}}=\frac{1}{s}\sqrt{\frac{\pi}{8}}=\frac{0.627}{s}.
\]

For a lower bound, the maximum is at least the value at \(x_0=1\). Use \(e^{-a}\ge1-a\) with \(a=(X-1)^2/2s^2\), whose average is \(V/2s^2\):

\[
\frac{1}{s}\sqrt{\frac{\pi}{8}}\left(1-\frac{V}{2s^2}\right)\le h_{\max}\le\frac{1}{s}\sqrt{\frac{\pi}{8}} .
\]

When \(s^2\gg V\) the bounds meet, and

\[
\left(\frac{G_p}{\omega}\right)_{\max}\to\frac{0.627\,C_{it}}{s}.
\]

The averaged time-domain response was tested against both bounds at \(s=2,5,10,20\). The product \(s\,h_{\max}\) was 0.474, 0.589, 0.616 and 0.624, inside the bounds each time.

**Q:** What does 0.627 mean physically? It is larger than 0.402, which hardly looks like a reduction.

**A:** It has to be divided by \(s\). Below \(s=0.627/0.402=1.56\), the law would even exceed the uniform peak, although an average of \(K\) can't exceed the maximum of \(K\). It simply doesn't apply there. For small \(s\), expand \(K\) about its maximum instead: \(h_{\max}\simeq K+\tfrac12s^2K''\). Differentiating \(K'\) once more, with \(K'=0\) at the peak,

\[
K''=\frac{y(1-y^2)}{(1+y^2)^2}=-0.239\quad\text{at }y=1.980,
\]

so \(h_{\max}\simeq0.402-0.119s^2\). The reduction begins quadratically and ends as \(1/s\).

In the wide limit, a given frequency finds only a narrow band of patches in step with it, with \(\omega\tau\) of order one. Each unit of \(v\) in that band contributes through the area \(\pi/2\), and the peak is \(\pi/2\) times the largest density of patches per unit \(v\). For a Gaussian that density is \(1/(s\sqrt{2\pi})\). For a flat distribution of total width \(w=s\sqrt{12}\) it is \(1/w\), and the same argument gives \(\pi/(2\sqrt{12}\,s)=0.453/s\). The number 0.627 thus belongs to the Gaussian shape.

The loss is spread, not removed. Integrating \(h\) over \(\ln\omega\) gives \(\pi/2\) for any \(s\), because the Gaussian has unit area.

**Q:** Could the averaged curve have several peaks, so that I measure the wrong one?

**A:** Not in this model. Call a non-negative function \(\phi\) log-concave if \(\ln\phi\) is concave, where straight parts are allowed and \(\ln 0\) counts as \(-\infty\). Equivalently, for \(x_1<x_2\) and \(y_1<y_2\),

\[
\phi(x_1-y_1)\phi(x_2-y_2)-\phi(x_1-y_2)\phi(x_2-y_1)\ge0 ,
\]

since the first two arguments lie between the last two and have the same sum. Let \(\phi\) be the convolution of log-concave \(p\) and \(g\). The left side becomes

\[
\iint p(x_1-a)p(x_2-b)\,B(a,b)\,da\,db,
\]
\[
B(a,b)=g(a-y_1)g(b-y_2)-g(a-y_2)g(b-y_1).
\]

\(B\) changes sign when \(a\) and \(b\) are exchanged. Folding the region \(a>b\) onto \(a<b\) therefore gives

\[
\iint_{a<b}\left[p(x_1-a)p(x_2-b)-p(x_1-b)p(x_2-a)\right]B\,da\,db .
\]

Both factors are non-negative by the same inequality, so convolution preserves log-concavity. The one-sided exponential, sech (whose logarithm has second derivative \(-\operatorname{sech}^2\)) and the Gaussian all have the property. Hence \(h\) has it too, and two separate peaks are excluded.

**Q:** Where is the peak? Surely at \(\omega\bar\tau=1.98\), as for the uniform surface.

**A:** It moves. Setting \(h'(x_0)=0\) gives

\[
\left\langle(X-x_0)\,e^{-(X-x_0)^2/2s^2}\right\rangle=0 .
\]

Write \(X=1+U\) and \(x_0=1+\delta\). The tails of \(X\) are exponential apart from a factor linear in \(x\), so its moments are finite and the Gaussian can be expanded:

\[
-\delta-\frac{\langle(U-\delta)^3\rangle}{2s^2}+\dots=0 .
\]

To leading order the third moment is that of \(T\), as \(Z\) is symmetric: \(\langle(T-1)^3\rangle=6-6+3-1=2\). Therefore \(\delta=-1/s^2\), and

\[
\omega_p\bar\tau\simeq e^{\,1-1/s^2}\to 2.718 .
\]

At \(s=10\) this gives 2.691, against 2.693 from the full average.

The same expansion gives the height as \((0.627/s)(1-V/2s^2)\), up to relative terms of order \(s^{-4}\). To that order it equals

\[
h_{\max}\simeq\frac{0.627}{\sqrt{s^2+V}} .
\]

This form is more useful at moderate \(s\). At \(s=2\) it gives 0.229, which is 3% below the full value of 0.237, whereas the simple law gives 0.313.

**Q:** Put numbers in. I would like to see a case where the fluctuations really are wide.

**A:** Take an n-type Ge MOS capacitor at 100 K, with rough values: doping \(10^{16}\) cm\(^{-3}\), \(D_{it}=5\times10^{11}\) cm\(^{-2}\)eV\(^{-1}\), mean band bending 100 mV and fluctuation 40 mV. Cooling does two things. It makes a 40 mV fluctuation wide in thermal units, and it makes the 0.73 eV gap 85 \(kT\) wide. At 300 K a gap of about 2.2 eV would have the same ratio, so in this respect cold Ge resembles a wide-gap device at room temperature.

The thermal voltage is 8.617 mV, hence \(s=40/8.617=4.64\). With \(D_{it}\) per eV, \(C_{it}\) is the elementary charge in coulombs times \(D_{it}\), or 80.1 nF/cm\(^2\). The wide-limit law gives

\[
\frac{0.627}{4.64}\times80.1=10.8\ \text{nF/cm}^2 .
\]

The full average is 10.1 nF/cm\(^2\), so the law is 7% above it. The form with \(s^2+V=25.0\) gives \(0.627/5.00=0.125\) for the ratio to \(C_{it}\), against 0.126 in full.

For the frequency, the mean patch has \(n_s=10^{16}e^{-100/8.617}=9.1\times10^{10}\) cm\(^{-3}\). I take a capture cross-section of \(10^{-15}\) cm\(^2\); \(c\) is this times the thermal velocity, \(1.97\times10^7\) cm/s. Then \(\bar\tau=1/(cn_s)=0.556\) ms. The full peak lies at \(\omega\bar\tau=2.62\), so its frequency is \(2.62/(2\pi\times0.556\ \text{ms})=0.75\) kHz. There \(G_p\) itself is about 47 µS/cm\(^2\).

**Q:** And if I ignored the fluctuations when reading \(D_{it}\)?

**A:** You would divide the peak by 0.402 and obtain \(1.6\times10^{11}\) cm\(^{-2}\)eV\(^{-1}\), about a third of the density put in. Inverting the wide-limit law,

\[
D_{it}=\frac{s}{0.627\,q^2}\left(\frac{G_p}{\omega}\right)_{\max},
\]

gives \(4.7\times10^{11}\), or 7% too low. Replacing \(s\) by \(\sqrt{s^2+V}\) removes most of that error. In each case \(s\) must be known, for instance from the width of the curve.

**Q:** A Gaussian 40 mV wide around a band bending of 100 mV has patches that aren't depleted at all.

**A:** It does: 0.6% are in accumulation, and about 0.01% are degenerate. They matter little for the averaged trap loss, because their traps are far too fast at this frequency. Patches within 4 thermal voltages of the mean are 61% of the surface and supply 97.5% of the peak loss. The far tails of the assumed Gaussian are therefore weakly tested by the peak height.

**Q:** Then set the model beside a real capacitor. Which assumption fails first?

**A:** With the rough inputs chosen here, the largest of the estimated errors in the peak height comes from traps inside the oxide, which electrons reach by tunnelling; other inputs can change the order. For a rough density of \(10^{18}\) cm\(^{-3}\)eV\(^{-1}\) and a decay length of 0.089 nm, they add 11% to the loss at the peak and move the peak to \(\omega\bar\tau\approx1.65\). The estimate is linear in their density, so ten times as many would add slightly more than the interface traps themselves supply, and the law could no longer be used alone. Next is the uniform \(D_{it}\): if it rises towards the conduction band by a factor \(e\) per 0.10 eV, with its value at the mean patch's Fermi level held fixed, the peak is 9% higher, and it moves from \(\omega\bar\tau=2.62\) to about 19. The constant \(c\) matters as much. If \(c\) rises towards the conduction band by a factor \(e\) per 0.10 eV, the time constants spread more widely and the peak is about 7.5% lower; if it falls at that rate, the peak is about 9% higher. At a factor \(e\) per 0.05 eV the changes are \(-14\%\) and \(+19\%\), more than the oxide traps give. The chosen fluctuation is also large. If it comes from randomly placed fixed charge on patches one depletion width (133 nm) across, a parallel-plate estimate, good to a factor of a few, asks for \(3\times10^{12}\) charges per cm\(^2\), a high density for a good interface. If all had one sign, the oxide field would be about 1.5 MV/cm. Potential variations on a finer scale need less charge, but they don't fit the picture of independent patches wider than the depletion layer. Random charge always brings such fine variations with it: in linear screening, \(3\times10^{12}\) charges per cm\(^2\) lying 0.5 to 2 nm from the interface give a local fluctuation of 70 to 100 mV, and 40 mV locally needs only 0.5 to \(1\times10^{12}\). Smooth 40 mV patches are therefore an idealization, not what random charge produces. Two simplifications are safe here: the hole density at the mean patch is some 22 orders of magnitude below the electron density, and most donors in the bulk are ionized: 96% for a single 13 meV level, and about 89% once the threefold 1s level just above the ground state of Ge donors is counted. The missing electrons lengthen \(\bar\tau\) by about 13% and leave the peak height of the common-potential model unchanged.

**Q:** You promised to return to the common ac surface potential.

**A:** The opposite limit puts each patch in series with its own piece of oxide. The 133 nm patches are much wider than the oxide, whose SiO\(_2\)-equivalent thickness is 10 nm, so this limit is probably nearer the geometry. Keeping the same Gaussian, and removing the total oxide capacitance afterwards as in a measurement, I find a peak 4% higher than with a common potential. The position changes much more: \(\omega\bar\tau\) falls from 2.62 to 1.06, and the frequency from 0.75 to about 0.30 kHz. In this example, then, the height is a safer source of \(D_{it}\) than the position is of the capture cross-section.

**Q:** So may I use 0.627 for a wide-gap transistor at room temperature?

**A:** Only if its fluctuations are wide enough. Keep 40 mV and raise the temperature to 300 K: \(s\) falls to 1.55, the full peak is \(0.273\,C_{it}\), and the law is 48% too high. From the correction \(V/2s^2\), an error near 5% needs \(s\approx6\), which at 300 K means a fluctuation of about 150 mV. The fixed charge in the parallel-plate estimate grows as the square of the fluctuation. With the same patches and capacitances it would be about 14 times larger than before, some \(4\times10^{13}\) cm\(^{-2}\), which is far too much for a good interface. Don't expect patches of this kind to reach the wide limit at room temperature. This limits the patch picture, not real interfaces: in a SiC-like stack with 50 nm of oxide, a few \(10^{12}\) random charges per cm\(^2\) near the interface give a local fluctuation of 150 mV, on a scale finer than the patches assumed here. For smaller fluctuations use the full average, or \(0.627/\sqrt{s^2+V}\), which at 40 mV gives 0.259 and is 5% low. The error of this form grows as \(s\) falls and reaches 16% at \(s=0\), so for nearly uniform surfaces use the full average. All of this supposes a Gaussian surface, a common ac surface potential, a nearly constant \(D_{it}\) and capture coefficient, and few oxide traps. The remaining figures are in the numerical output below.

## Table of computed values

```
TESTS (dimensionless)
largest kernel error, time domain vs formula: 4.2e-08
area 1.57080, mean 1.0000, variance 3.4674, third 2.000
limit constant sqrt(pi/8): 0.62666
no fluctuations: peak/C_it 0.4024 at omega*tau 1.980
s=   2: s*peak/C_it 0.47399, lower bound 0.35505, omega*tau 2.426
s=   5: s*peak/C_it 0.58875, lower bound 0.58320, omega*tau 2.632
s=  10: s*peak/C_it 0.61619, lower bound 0.61579, omega*tau 2.693
s=  20: s*peak/C_it 0.62397, lower bound 0.62394, omega*tau 2.712
s= 200: s*peak/C_it 0.62663
EXAMPLE: n-type Ge MOS capacitor, rough typical inputs
temperature 100 K, thermal voltage 8.617 mV
doping 1.0e+16 cm^-3, D_it 5.0e+11 cm^-2 eV^-1
mean band bending 100 mV, fluctuation 40 mV
oxide thickness (SiO2 equivalent) 10 nm
capture cross-section 1.0e-15 cm^2
masses: transverse 0.08, longitudinal 1.6, conductivity 0.117 m_e
band gap 0.73 eV = 84.7 kT
s 4.642, trap capacitance 80.11 nF/cm2
thermal velocity 1.971e+07 cm/s
mean-patch electron density 9.125e+10 cm^-3, tau 0.5561 ms
peak/C_it: full average 0.12571, wide-limit law 0.13500
peak G_p/omega: full 10.070, law 10.815 nF/cm2
law too high by 7.40 %
peak at omega*tau 2.621, frequency 0.7500 kHz
D_it read with law 4.656e+11 cm^-2 eV^-1
D_it read ignoring fluctuations 1.562e+11 cm^-2 eV^-1
within 4 kT/q of mean: 61.1 % of patches, 97.5 % of peak loss
NEGLECTED EFFECTS
D_it slope, decay energy 0.10 eV: peak change +9.2 %
oxide capacitance 345.3 nF/cm2
separate oxide for each patch: peak change +4.3 %, omega*tau 1.062
tunnel barrier 3.0 eV, oxide mass 0.4 m_e, decay length 0.0891 nm
border traps 1e+18 cm^-3 eV^-1: added loss at peak 11.2 %
log10 of tunnel factor through whole oxide -49
log10 of hole/electron density at mean patch -22.5
donor depth 13 meV, ionized fraction in bulk 0.958
patches in accumulation 0.62 %, degenerate 0.0138 %
depletion width 133.0 nm, taken as patch side
random fixed charge needed 3.12e+12 cm^-2
oxide field if that charge has one sign 1.51 MV/cm
same fluctuation at 300 K: s 1.547, peak/C_it 0.2730, law too high by 48.4 %
```
